\section*{Sidebands from a pure frequency change}

\textbf{Model and conventions.} One localized, nondegenerate exciton level couples to one flexural mode of a model MoS$_2$ monolayer. The monolayer is flat and symmetric under reflection in its mid-plane, and so are its surroundings. The mode coordinate $x$ has mass $M$ and changes sign under this reflection. Both potentials are harmonic, with angular frequency $\omega>0$ without the exciton and $\omega'>0$ with it. Light is absorbed from the state without the exciton, the transition dipole does not depend on $x$, and lines have no width. States $|n\rangle$ belong to $\omega$, states $|m'\rangle$ to $\omega'$. Define
\begin{equation}
q=x\sqrt{M\omega/\hbar},\qquad \rho=\frac{\omega'}{\omega},\qquad r=\frac{\omega-\omega'}{\omega+\omega'}=\frac{1-\rho}{1+\rho}.
\end{equation}
A transition $n\to m'$ has weight $|\langle m'|n\rangle|^2$ and energy
\begin{equation}
E_{n\to m'}=E_X+\hbar\omega'(m+\tfrac12)-\hbar\omega(n+\tfrac12),\label{eq:lines}
\end{equation}
where $E_X$ is the exciton energy at $x=0$.

\section*{Problem 1. No displacement}

Show that the exciton does not displace the oscillator, and express $\omega'$ through the quadratic coupling $g$ defined by $V_e-V_g=E_X+\tfrac12 g q^2$.

\textbf{Solution.} Reflection maps the configuration $x$ onto $-x$ and leaves the energies unchanged. Hence $V_g(x)=V_g(-x)$ and, for a nondegenerate level, $V_e(x)=V_e(-x)$. Neither potential has a linear term, so both minima lie at $x=0$:
\begin{equation}
V_g=\tfrac12M\omega^2x^2,\qquad V_e=E_X+\tfrac12M\omega'^2x^2 .
\end{equation}
With $x^2=\hbar q^2/(M\omega)$ the difference gives
\begin{equation}
g=\frac{\hbar(\omega'^2-\omega^2)}{\omega},\qquad \omega'=\omega\sqrt{1+\frac{g}{\hbar\omega}},\qquad g>-\hbar\omega .\label{eq:g}
\end{equation}
Negative $g$ softens the mode, positive $g$ stiffens it.

\section*{Problem 2. All overlaps with the ground state}

Find a generating function for $c_m=\langle m'|0\rangle$. Deduce the selection rule and the 0--0 weight $P_0=c_0^2$.

\textbf{Solution.} In the coordinate $q$ the wave functions are $\varphi_n(q)$ and $\rho^{1/4}\varphi_m(\sqrt\rho\,q)$, with
\begin{equation}
\varphi_m(u)=\frac{H_m(u)\,e^{-u^2/2}}{\pi^{1/4}\sqrt{2^m m!}} .
\end{equation}
Multiply $c_m$ by $\tau^m\sqrt{2^m/m!}$, sum over $m$, and use $\sum_m H_m(u)\tau^m/m!=e^{2u\tau-\tau^2}$:
\begin{equation}
\sum_{m}\sqrt{\frac{2^m}{m!}}\,c_m\tau^m
=\frac{\rho^{1/4}}{\sqrt\pi}\int_{-\infty}^{\infty}\!dq\;e^{-(1+\rho)q^2/2+2\sqrt\rho\,q\tau-\tau^2}.
\end{equation}
Completing the square gives the prefactor $\rho^{1/4}\sqrt{2/(1+\rho)}$ and the exponent
\begin{equation}
\frac{2\rho\tau^2}{1+\rho}-\tau^2=-r\tau^2 .
\end{equation}
Therefore
\begin{equation}
\sum_{m}\sqrt{\frac{2^m}{m!}}\,c_m\tau^m=\sqrt{P_0}\,e^{-r\tau^2},\qquad
P_0=\frac{2\sqrt{\omega\omega'}}{\omega+\omega'} .\label{eq:gen}
\end{equation}
The right side is even in $\tau$, so $c_m=0$ for odd $m$. More generally, $\langle m'|n\rangle$ vanishes by parity unless $m-n$ is even.

\section*{Problem 3. Sideband weights}

Extract $P_{2n}=c_{2n}^2$ from \eqref{eq:gen} and check the total weight.

\textbf{Solution.} The coefficient of $\tau^{2n}$ gives
\begin{equation}
\sqrt{\frac{2^{2n}}{(2n)!}}\;c_{2n}=\sqrt{P_0}\,\frac{(-r)^n}{n!} .
\end{equation}
Squaring,
\begin{equation}
P_{2n}=P_0\,\frac{(2n)!}{(2^n n!)^2}\,r^{2n}.\label{eq:weights}
\end{equation}
The first two sidebands are $P_2=\tfrac12r^2P_0$ and $P_4=\tfrac38r^4P_0$. The binomial series
\begin{equation}
\sum_{n=0}^\infty\frac{(2n)!}{(2^n n!)^2}\,y^n=(1-y)^{-1/2},\qquad |y|<1,\label{eq:binom}
\end{equation}
applies at $y=r^2$, because positive frequencies make $|r|<1$. Since $1-r^2=4\omega\omega'/(\omega+\omega')^2=P_0^2$, the weights add up to $P_0/P_0=1$.

The weights are even in $r$. Exchanging $\omega$ and $\omega'$ leaves them unchanged, so they do not tell softening from stiffening.

\section*{Problem 4. Time domain and cumulant}

Let the oscillator start in $|0\rangle$. Find the cumulant of
\begin{equation}
G(t)=\sum_n P_{2n}\,e^{-2in\omega't},
\end{equation}
where the phase of the $0\to0'$ line has been removed. Compare the sidebands with a Poisson ladder.

\textbf{Solution.} For real $t$, put $y=r^2e^{-2i\omega't}$ in \eqref{eq:binom} and use $P_0=\sqrt{1-r^2}$:
\begin{equation}
G(t)=\sqrt{\frac{1-r^2}{1-r^2e^{-2i\omega't}}} .
\end{equation}
Expanding the two logarithms,
\begin{equation}
\ln G(t)=\sum_{k=1}^{\infty}\lambda_k\left(e^{-2ik\omega't}-1\right),\qquad \lambda_k=\frac{r^{2k}}{2k}.
\end{equation}
Each $k$ is an independent Poisson process that creates $2k$ quanta per event, with mean event number $\lambda_k$. Four quanta arise from two events with $k=1$ or from one event with $k=2$:
\begin{equation}
\frac{P_4}{P_0}=\frac{\lambda_1^2}{2}+\lambda_2=\frac{r^4}{8}+\frac{r^4}{4}=\frac{3r^4}{8}.
\end{equation}
This agrees with \eqref{eq:weights}. The term $k=1$ alone would give one third of it, so the sidebands are not a Poisson ladder of pairs.

\section*{Problem 5. Zero-phonon lines at finite temperature}

The zero-phonon lines are the transitions $n\to n'$. Find their positions, their mean shift in thermal equilibrium, and their weights.

\textbf{Solution.} From \eqref{eq:lines},
\begin{equation}
E_{n\to n'}-E_X=\hbar(\omega'-\omega)(n+\tfrac12).
\end{equation}
For $\omega'\neq\omega$ this is a set of lines with spacing $\hbar|\omega'-\omega|$. With populations $p_n=(1-z)z^n$, $z=e^{-\hbar\omega/k_BT}$ and $N=1/(e^{\hbar\omega/k_BT}-1)$, the population mean of the shift is
\begin{equation}
\Delta_{\rm pop}=\hbar(\omega'-\omega)(N+\tfrac12).\label{eq:pop}
\end{equation}

The absorbed intensity also contains $W_n=|\langle n'|n\rangle|^2$. Mehler's formula, for $|t|<1$,
\begin{equation}
\sum_n t^n\varphi_n(u)\varphi_n(v)=\frac{1}{\sqrt{\pi(1-t^2)}}\exp\!\left[-\frac{(1+t^2)(u^2+v^2)-4tuv}{2(1-t^2)}\right],
\end{equation}
with $u=q$, $v=\sqrt\rho\,q$, factor $\rho^{1/4}$ and a Gaussian integral over $q$, yields
\begin{equation}
\sum_n t^n\langle n'|n\rangle=\sqrt{\frac{P_0}{1-2tP_0+t^2}} .
\end{equation}
This is $\sqrt{P_0}$ times the generating function of the Legendre polynomials $L_n$ at argument $P_0$. Hence
\begin{equation}
W_n=P_0\,[L_n(P_0)]^2 .\label{eq:W}
\end{equation}

\section*{Problem 6. Intensity-weighted shift}

Find the centroid of the zero-phonon lines to first order in $r^2$ at fixed $N$, and the centroid of the whole spectrum.

\textbf{Solution.} Use $P_0=1-\tfrac12r^2+O(r^4)$ and $L_n'(1)=n(n+1)/2$ in \eqref{eq:W}:
\begin{equation}
W_n=1-\tfrac12r^2\,[1+n(n+1)]+O(r^4).
\end{equation}
Dividing $\sum p_nW_n(n+\tfrac12)$ by $\sum p_nW_n$ leaves $N+\tfrac12$ minus $\tfrac12r^2$ times the covariance of $n$ and $n^2+n$. The thermal moments $\langle n^2\rangle=2N^2+N$ and $\langle n^3\rangle=6N^3+6N^2+N$ make this covariance $2N(N+1)(2N+1)$. Thus
\begin{equation}
\Delta_{\rm int}=\hbar(\omega'-\omega)(N+\tfrac12)\left[1-2r^2N(N+1)\right]+O(r^4).\label{eq:int}
\end{equation}
At $T\to0$ the correction vanishes with $N$, and a single line remains, shifted by $\tfrac12\hbar(\omega'-\omega)$.

For the whole spectrum, completeness of the states $|m'\rangle$ turns the mean energy into the thermal mean of $V_e-V_g$. With $\langle q^2\rangle=N+\tfrac12$,
\begin{equation}
\Delta_{\rm all}=\tfrac12g(N+\tfrac12)=\frac{\omega+\omega'}{2\omega}\,\Delta_{\rm pop}.\label{eq:all}
\end{equation}
The zero-phonon shift and the shift of the whole spectrum are therefore different quantities when $\omega'\neq\omega$.

\section*{Problem 7. Flexural mode and exciton in the model monolayer}

Take an assumed mode energy $\hbar\omega$ of 20 meV and an assumed softening coupling $g<0$ with $|g|$ equal to 12 meV. Find the spectrum for $T\to0$ and the shifts at 150 K.

\textbf{Solution.} Equation \eqref{eq:g} gives $\hbar\omega'$ as 12.6 meV, and hence $r$ is 0.225. For $T\to0$ the zero-phonon line lies 3.68 meV below $E_X$. Equations \eqref{eq:gen} and \eqref{eq:weights} give:

\begin{center}
\begin{tabular}{lll}
Transition & Energy above $0\to0'$ (meV) & Weight\\
\hline
$0\to0'$ & 0 & 0.974\\
$0\to1'$ & no line & 0\\
$0\to2'$ & 25.3 & 0.0247\\
$0\to4'$ & 50.6 & 9.39 × 10⁻⁴
\end{tabular}
\end{center}

The first sideband stands at $2\hbar\omega'$; it measures the mode energy in the presence of the exciton.

At 150 K the occupation $N$ is 0.270. The lowerings relative to $E_X$ are:
\begin{itemize}
\item population mean of the zero-phonon lines, \eqref{eq:pop}: 5.66 meV;
\item their intensity-weighted centroid, from \eqref{eq:W} summed over $n=0$ to 16: 5.48 meV;
\item the same centroid from \eqref{eq:int} without the $O(r^4)$ term: 5.47 meV;
\item centroid of the whole spectrum, \eqref{eq:all}: 4.62 meV.
\end{itemize}
The second and third values agree to within one per cent.

Thermal population also opens the transition $2\to0'$, at $2\hbar\omega$ below the $0\to0'$ line. Since $P_2$ is unchanged when $\omega$ and $\omega'$ are exchanged, $|\langle0'|2\rangle|^2=P_2$. The intensity ratio of $2\to0'$ to $0\to2'$ is then $p_2/p_0=e^{-2\hbar\omega/k_BT}$, here 0.0453. The two sidebands lie at unequal distances from the $0\to0'$ line, 40.0 meV below and 25.3 meV above. The smaller distance on the upper side shows that the exciton softens the mode, which the weights alone leave open.